# Subband spacing and thermal energy in thin silicon films: test program

```python
"""
Result under test: in a hard-wall (001) silicon film of thickness W, the
valleys with the heavy mass m_l along the film normal have the spacing
    E2 - E1 = 3 pi^2 hbar^2 / (2 m_l W^2),
which exceeds kT for W below
    W* = pi hbar sqrt(3 / (2 m_l kT)),   just under 7 nm at 300 K.
Symbols: m_l, m_t = longitudinal and transverse effective masses (units of
the free-electron mass); heavy / light = normal mass m_l / m_t;
kT = thermal energy. Internal units: eV and nm.
Independent road: finite-difference Hamiltonian and wavevector-grid sums.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

TEMPERATURE = 300.0
M_L, M_T = 0.92, 0.19
LEVELS = 12
KT = const.k * TEMPERATURE / const.e
# hbar^2 / (2 m0) in eV nm^2
KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18


def formula_levels(mass, width, count=LEVELS):
    n = np.arange(1, count + 1)
    return KIN * (np.pi * n / width)**2 / mass


def formula_crossing(mass):
    return np.pi * np.sqrt(3 * KIN / (mass * KT))


def grid_levels(mass, width, count=LEVELS, points=1500):
    """Lowest eigenvalues of the discretized Hamiltonian, psi = 0 at walls."""
    step = width / (points + 1)
    hop = KIN / (mass * step**2)
    return eigh_tridiagonal(np.full(points, 2 * hop),
                            np.full(points - 1, -hop),
                            eigvals_only=True, select='i',
                            select_range=(0, count - 1))


def grid_spacing(mass, width):
    first, second = grid_levels(mass, width, count=2)
    return second - first


def formula_share(width):
    """Share of electrons in the lowest subband, closed 2D weights."""
    heavy = 2 * M_T * np.exp(-formula_levels(M_L, width) / KT)
    light = 4 * np.sqrt(M_L * M_T) * np.exp(-formula_levels(M_T, width) / KT)
    return heavy[0] / (heavy.sum() + light.sum())


def grid_share(width):
    """Same share from Boltzmann sums over in-plane wavevectors, six valleys."""
    k = np.linspace(-5, 5, 801)
    kx, ky = np.meshgrid(k, k)
    total, lowest = 0.0, 0.0
    for long_axis in range(3):
        masses = [M_T, M_T, M_T]
        masses[long_axis] = M_L
        mx, my, mz = masses
        in_plane = np.exp(-KIN * (kx**2 / mx + ky**2 / my) / KT).sum()
        occupation = 2 * in_plane * np.exp(-grid_levels(mz, width) / KT)
        total += occupation.sum()
        if long_axis == 2:
            lowest = occupation[0]
    return lowest / total


w_heavy = formula_crossing(M_L)
w_light = formula_crossing(M_T)

# Crossing thickness found by root search on the discretized Hamiltonian
root_heavy = brentq(lambda w: grid_spacing(M_L, w) - KT, 2, 40)
root_light = brentq(lambda w: grid_spacing(M_T, w) - KT, 2, 40)
assert abs(root_heavy / w_heavy - 1) < 1e-4
assert abs(root_light / w_light - 1) < 1e-4
assert 6.5 < root_heavy < 7.0
assert abs(root_light / root_heavy - np.sqrt(M_L / M_T)) < 1e-3

# Thinner films pass the criterion, thicker films fail it
for w in (2.0, 4.0, 5.0, 6.5):
    assert grid_spacing(M_L, w) > KT
for w in (7.5, 10.0, 20.0):
    assert grid_spacing(M_L, w) < KT

# Ground level at the crossing is one third of kT
assert abs(grid_levels(M_L, root_heavy, 2)[0] / KT - 1 / 3) < 1e-4

# Level order: second heavy below first light only if m_l > 4 m_t
assert grid_levels(M_L, 5.0, 2)[1] < grid_levels(M_T, 5.0, 2)[0]
too_heavy_transverse = 0.25
assert grid_levels(M_L, 5.0, 2)[1] > grid_levels(too_heavy_transverse, 5.0, 2)[0]

films = (5.0, w_heavy, 10.0)
for w in films:
    for mass in (M_L, M_T):
        assert np.allclose(grid_levels(mass, w, 3),
                           formula_levels(mass, w, 3), rtol=1e-4)
    assert abs(grid_share(w) - formula_share(w)) < 1e-4

print(f"temperature: {TEMPERATURE:.0f} K")
print(f"thermal energy kT: {1e3 * KT:.2f} meV")
print(f"longitudinal mass m_l: {M_L:.2f} m0")
print(f"transverse mass m_t: {M_T:.2f} m0")
print(f"hbar^2/(2 m0): {1e3 * KIN:.2f} meV nm^2")
print(f"heavy spacing times W^2: {3e3 * np.pi**2 * KIN / M_L:.1f} meV nm^2")
print(f"heavy crossing W*, formula: {w_heavy:.3f} nm")
print(f"heavy crossing W*, grid Hamiltonian: {root_heavy:.3f} nm")
print(f"light crossing, formula: {w_light:.2f} nm")
print(f"light crossing, grid Hamiltonian: {root_light:.2f} nm")
print(f"ratio of crossings, light/heavy: {w_light / w_heavy:.3f}")
print(f"mass ratio m_l/m_t: {M_L / M_T:.2f}")
print("in-plane weight, four light-normal valleys over two heavy: "
      f"{4 * np.sqrt(M_L * M_T) / (2 * M_T):.2f}")
print(f"second/first heavy population at W*: "
      f"{np.exp(-grid_spacing(M_L, w_heavy) / KT):.3f}")
for w in films:
    heavy = formula_levels(M_L, w)
    light = formula_levels(M_T, w)
    gap = heavy[1] - heavy[0]
    print(f"film thickness: {w:.2f} nm")
    print(f"  heavy level E1: {1e3 * heavy[0]:.2f} meV")
    print(f"  heavy level E2: {1e3 * heavy[1]:.2f} meV")
    print(f"  first light level: {1e3 * light[0]:.2f} meV")
    print(f"  heavy spacing E2-E1: {1e3 * gap:.2f} meV")
    print(f"  spacing over kT: {gap / KT:.2f}")
    print(f"  share in lowest subband: {100 * formula_share(w):.1f} %")
print("every check passed")
```

It prints:

```
temperature: 300 K
thermal energy kT: 25.85 meV
longitudinal mass m_l: 0.92 m0
transverse mass m_t: 0.19 m0
hbar^2/(2 m0): 38.10 meV nm^2
heavy spacing times W^2: 1226.2 meV nm^2
heavy crossing W*, formula: 6.887 nm
heavy crossing W*, grid Hamiltonian: 6.887 nm
light crossing, formula: 15.15 nm
light crossing, grid Hamiltonian: 15.15 nm
ratio of crossings, light/heavy: 2.200
mass ratio m_l/m_t: 4.84
in-plane weight, four light-normal valleys over two heavy: 4.40
second/first heavy population at W*: 0.368
film thickness: 5.00 nm
  heavy level E1: 16.35 meV
  heavy level E2: 65.40 meV
  first light level: 79.16 meV
  heavy spacing E2-E1: 49.05 meV
  spacing over kT: 1.90
  share in lowest subband: 64.8 %
film thickness: 6.89 nm
  heavy level E1: 8.62 meV
  heavy level E2: 34.47 meV
  first light level: 41.73 meV
  heavy spacing E2-E1: 25.85 meV
  spacing over kT: 1.00
  share in lowest subband: 37.4 %
film thickness: 10.00 nm
  heavy level E1: 4.09 meV
  heavy level E2: 16.35 meV
  first light level: 19.79 meV
  heavy spacing E2-E1: 12.26 meV
  spacing over kT: 0.47
  share in lowest subband: 21.4 %
every check passed
```
